**Transmission through one altered bond in a tight-binding chain**

For regular hopping t, altered hopping t′ and λ = t′/t, the program tests T = 4λ² sin²θ / [(1−λ²)² + 4λ² sin²θ] at energy E = −2t cos θ, which becomes 4λ²/(1+λ²)² at the band centre. It asserts that the Green-function result agrees with this formula, conserves probability, and is unchanged by λ → 1/λ and by the sign of t′. Wave packets evolved on a finite chain test the transmission without self-energies, decimation tests the lead Green function, and diagonalization tests the bound states. Further assertions cover the series addition of two phase-averaged boundaries, the coherent pair at the band centre, side levels, and a 5 × 5 cross-section with matrix leads. For λ = 0.6 the output gives T = 0.7785 and a boundary resistance of 3.67 kΩ per chain. With one chain per (0.25 nm)² and boundaries 30 nm apart, the added resistivity is 0.76 μΩ cm if the boundary resistances simply add, which for a long row requires the phase to be lost between boundaries. A simple-cubic estimate that includes transverse motion, with electrons redistributed among the transverse channels between boundaries, raises this to about 2.0 μΩ cm.

## Program and output

```python
# Result under test: a tight-binding chain with hopping -t and one altered
# bond -t' transmits, at energy E = -2 t cos(theta) and with lam = t'/t,
#   T = 4 lam^2 sin^2(theta) / ((1-lam^2)^2 + 4 lam^2 sin^2(theta)),
# which is 4 lam^2/(1+lam^2)^2 at the band centre E = 0.
# Energies are in eV. Leads enter through retarded self-energies.
# Material-like inputs are rough values in the regime of a plated cobalt line.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

t = 1.25
t_alt = 0.75
lam = t_alt / t
spacing_nm = 0.25
grain_nm = 30.0
temperature = 400.0
bulk_resistivity = 6.0       # micro-ohm cm, rough, at room temperature
mean_free_path_nm = 10.0     # rough
site_shift = 0.30
side_coupling = 0.80
side_levels = {"majority": -2.0, "minority": -0.5}
current_density = 1.0e6      # A/cm2


def formula(energy, ratio=lam):
    sin2 = 1 - (energy / (2 * t))**2
    return 4 * ratio**2 * sin2 / ((1 - ratio**2)**2 + 4 * ratio**2 * sin2)


def lead_green(energy):
    c = -energy / (2 * t)
    if abs(c) <= 1:
        phase = c + 1j * np.sqrt(1 - c*c)
    else:
        phase = c - np.sign(c) * np.sqrt(c*c - 1) + 0j
    return -phase / t


def chain_scattering(energy, sites, bonds):
    """Transmission and reflection of a finite region between two leads."""
    h = np.diag(np.array(sites, dtype=complex))
    h -= np.diag(bonds, 1) + np.diag(bonds, -1)
    sigma = t**2 * lead_green(energy)
    h[0, 0] += sigma
    h[-1, -1] += sigma
    green = np.linalg.inv(energy * np.eye(len(sites)) - h)
    gamma = -2 * sigma.imag
    return (gamma**2 * abs(green[0, -1])**2,
            abs(1j * gamma * green[0, 0] - 1)**2)


def decimated_green(energy, cell, hop, eta=1e-7):
    """Surface Green function by repeated removal of every second cell."""
    z = (energy + 1j * eta) * np.eye(len(cell))
    surface = cell.astype(complex)
    bulk = surface.copy()
    a = hop.astype(complex)
    b = hop.conj().T.astype(complex)
    for _ in range(34):
        g = np.linalg.inv(z - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        surface = surface + agb
        bulk = bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
    return np.linalg.inv(z - surface)


def block_transmission(energy, cell, hop, altered_hop):
    """Matrix leads; cell and hopping matrices are real and symmetric."""
    n = len(cell)
    sigma = hop @ decimated_green(energy, cell, hop) @ hop
    gamma = 1j * (sigma - sigma.conj().T)
    h = np.block([[cell + sigma, altered_hop],
                  [altered_hop, cell + sigma]])
    g = np.linalg.inv(energy * np.eye(2*n) - h)[:n, n:]
    return np.trace(gamma @ g @ gamma @ g.conj().T).real


# Lead root, inside and outside the band, against decimation.
for energy in (-1.7, 0.37, 1.1, 3.1, -3.3):
    numeric = decimated_green(energy, np.array([[0.0]]), np.array([[-t]]))
    assert abs(numeric[0, 0] - lead_green(energy)) < 1e-5

# Green-function transmission, flux conservation and the two symmetries.
for ratio in (0.2, 0.6, 1.0, 1.7):
    for energy in (-2.2, -0.8, 0.0, 1.5):
        trans, refl = chain_scattering(energy, [0, 0], [ratio * t])
        assert abs(trans - formula(energy, ratio)) < 1e-12
        assert abs(trans + refl - 1) < 1e-12
        inverse = chain_scattering(energy, [0, 0], [t / ratio])[0]
        flipped = chain_scattering(energy, [0, 0], [-ratio * t])[0]
        assert abs(trans - inverse) < 1e-12
        assert abs(trans - flipped) < 1e-12
T0, R0 = chain_scattering(0.0, [0, 0], [t_alt])
assert abs(T0 - 4 * lam**2 / (1 + lam**2)**2) < 1e-12
scan = np.linspace(-1.99 * t, 1.99 * t, 201)
scan_T = [chain_scattering(e, [0, 0], [t_alt])[0] for e in scan]
assert abs(scan[int(np.argmax(scan_T))]) < 1e-9

# Time-evolved packets: no self-energy or stationary scattering is used.
# The finite momentum width limits the agreement to a few times 1e-5.
n_sites, width = 1200, 50.0
bonds = np.full(n_sites - 1, -t)
bonds[n_sites // 2 - 1] = -t_alt
levels, modes = eigh_tridiagonal(np.zeros(n_sites), bonds)
position = np.arange(n_sites)
packets = []
for theta in (np.pi / 2, 1.0):
    packet = np.exp(-(position - 300)**2 / (4 * width**2)
                    + 1j * theta * position)
    packet /= np.linalg.norm(packet)
    time = 600 / (2 * t * np.sin(theta))
    final = modes @ (np.exp(-1j * levels * time) * (modes.T @ packet))
    passed = np.sum(abs(final[n_sites // 2:])**2)
    packet_energy = -2 * t * np.cos(theta)
    assert abs(passed - formula(packet_energy)) < 1e-3
    packets.append((packet_energy, passed, formula(packet_energy)))

# Bound states: present for a strong bond, absent for a weak one.
assert np.max(abs(levels)) < 2 * t
strong = t / lam
strong_bonds = np.full(399, -t)
strong_bonds[199] = -strong
strong_levels = eigh_tridiagonal(np.zeros(400), strong_bonds,
                                 eigvals_only=True)
bound_energy = strong + t**2 / strong
assert abs(strong_levels[-1] - bound_energy) < 1e-9
assert abs(strong_levels[0] + bound_energy) < 1e-9
assert np.sum(abs(strong_levels) > 2 * t) == 2


def pair_transmission(energy, separation):
    pair_bonds = [t_alt] + [t] * (separation - 1) + [t_alt]
    return chain_scattering(energy, np.zeros(separation + 2), pair_bonds)[0]


# A rational wave number makes these separations cover one full phase cycle.
pair_energy = -2 * t * np.cos(31 * np.pi / 101)
pair_mean = np.mean([pair_transmission(pair_energy, s)
                     for s in range(1, 102)])
single = formula(pair_energy)
assert abs((1 - pair_mean) / pair_mean - 2 * (1 - single) / single) < 1e-9
pair_even = pair_transmission(0.0, 120)
pair_odd = pair_transmission(0.0, 121)
assert abs(pair_even - 4 * lam**4 / (1 + lam**4)**2) < 1e-10
assert abs(pair_odd - 1) < 1e-10

# Conductance, boundary resistance and resistivity of one chain per area a^2.
quantum = 2 * const.e**2 / const.h
boundary_ohm = (1 - T0) / (T0 * quantum)
assert abs(boundary_ohm * quantum - (1/lam - lam)**2 / 4) < 1e-12
area_cm2 = (spacing_nm * 1e-7)**2
specific = area_cm2 * boundary_ohm
added = specific / (grain_nm * 1e-7) * 1e6

# Thermal average over the derivative of the Fermi function.
kT = const.k * temperature / const.e
thermal_T = quad(lambda x: formula(x * kT) / (4 * np.cosh(x / 2)**2),
                 -35, 35, epsabs=1e-12, epsrel=1e-12)[0]
shifted_T = chain_scattering(0.0, [site_shift] * 2, [t_alt])[0]

# A side level on every site shifts the effective chain energy.
side_T = {}
for spin, level in side_levels.items():
    cell = np.array([[0.0, side_coupling], [side_coupling, level]])
    projector = np.diag([1.0, 0.0])
    side_T[spin] = block_transmission(0.0, cell, -t * projector,
                                      -t_alt * projector)
    effective = -side_coupling**2 / (0.0 - level)
    assert abs(side_T[spin] - formula(effective)) < 1e-5

# Transverse channels: full matrix on a 5 by 5 periodic cross-section.
ring = np.roll(np.eye(5), 1, axis=0)
ring = ring + ring.T
cross = -t * (np.kron(ring, np.eye(5)) + np.kron(np.eye(5), ring))
matrix_T = block_transmission(0.0, cross, -t * np.eye(25),
                              -t_alt * np.eye(25))


def transverse_sum(angles):
    c = np.cos(angles)
    energy = 2 * t * (c[:, None] + c[None, :])
    is_open = abs(energy) < 2 * t
    values = np.where(is_open, formula(np.where(is_open, energy, 0)), 0)
    return is_open.mean(), values.mean()


ring_mean = transverse_sum(2 * np.pi * np.arange(5) / 5)[1]
assert abs(matrix_T - 25 * ring_mean) < 1e-4
coarse = transverse_sum(2 * np.pi * (np.arange(400) + 0.5) / 400)
open_fraction, area_T = transverse_sum(
    2 * np.pi * (np.arange(1000) + 0.5) / 1000)
assert abs(coarse[0] - open_fraction) < 3e-3
assert abs(coarse[1] - area_T) < 3e-3
specific_3d = area_cm2 / quantum * (1 / area_T - 1 / open_fraction)
added_3d = specific_3d / (grain_nm * 1e-7) * 1e6

print(f"regular hopping t = {t:.2f} eV")
print(f"altered hopping t' = {t_alt:.2f} eV; ratio = {lam:.2f}")
print(f"spacing = {spacing_nm:.2f} nm; grain length = {grain_nm:.0f} nm")
print(f"band-centre self-energy = {(t**2*lead_green(0)).imag:.2f} i eV")
print(f"band-centre broadening = {-2*t**2*lead_green(0).imag:.2f} eV")
print(f"band-centre transmission = {T0:.4f}")
print(f"band-centre reflection = {R0:.4f}")
for ratio in (0.2, 0.4, 0.8, 1.0):
    value = chain_scattering(0.0, [0, 0], [ratio * t])[0]
    print(f"band centre, ratio {ratio:.1f}: T = {value:.4f}")
for energy in (0.5, 1.0, 1.5, 2.0, 2.4):
    value = chain_scattering(energy, [0, 0], [t_alt])[0]
    print(f"E = {energy:.1f} eV: T = {value:.4f}")
for energy, passed, expected in packets:
    print(f"packet E = {energy + 0.0:.3f} eV: passed {passed:.5f},"
          f" formula {expected:.5f}")
print(f"strong bond t' = {strong:.4f} eV: bound at +/-"
      f"{bound_energy:.4f} eV")
print(f"conductance quantum 2e2/h = {quantum*1e6:.3f} uS")
print(f"two-terminal conductance = {quantum*T0*1e6:.3f} uS")
print(f"boundary resistance = {boundary_ohm:.1f} ohm")
print(f"specific boundary resistance = {specific:.3e} ohm cm2")
print(f"added resistivity = {added:.3f} uohm cm")
print(f"rough room-temperature bulk resistivity = {bulk_resistivity:.1f} uohm cm")
print(f"added / bulk resistivity = {100*added/bulk_resistivity:.1f} %")
print(f"pair test at E = {pair_energy:.4f} eV: single T = {single:.4f}")
print(f"pair test: phase-averaged T = {pair_mean:.4f}")
print(f"coherent pair, 120 spacings: T = {pair_even:.4f}")
print(f"coherent pair, 121 spacings: T = {pair_odd:.4f}")
print(f"rough mean free path = {mean_free_path_nm:.0f} nm")
print(f"round-trip amplitude survival = "
      f"{np.exp(-grain_nm/mean_free_path_nm):.3f}")
print(f"temperature = {temperature:.0f} K; kT = {kT*1000:.2f} meV")
print(f"thermal T = {thermal_T:.6f}; relative change = "
      f"{thermal_T/T0-1:.2e}")
print(f"site shift {site_shift:.2f} eV on both sites: T = {shifted_T:.4f}")
print(f"side-level coupling = {side_coupling:.2f} eV")
for spin, level in side_levels.items():
    print(f"{spin} side level {level:.1f} eV: T = {side_T[spin]:.4f}")
print(f"5x5 cross-section: total T = {matrix_T:.4f}")
print(f"simple cubic: open-channel fraction = {open_fraction:.3f}")
print(f"simple cubic: T per open channel = {area_T/open_fraction:.3f}")
print(f"simple cubic: specific resistance = {specific_3d:.2e} ohm cm2")
print(f"simple cubic: added resistivity = {added_3d:.2f} uohm cm")
print(f"current density = {current_density:.1e} A/cm2")
print(f"voltage per boundary = {current_density*specific*1e6:.2f} uV")
print(f"thermal voltage = {kT*1000:.2f} mV")
print("verified")
```

It prints:

```
regular hopping t = 1.25 eV
altered hopping t' = 0.75 eV; ratio = 0.60
spacing = 0.25 nm; grain length = 30 nm
band-centre self-energy = -1.25 i eV
band-centre broadening = 2.50 eV
band-centre transmission = 0.7785
band-centre reflection = 0.2215
band centre, ratio 0.2: T = 0.1479
band centre, ratio 0.4: T = 0.4756
band centre, ratio 0.8: T = 0.9518
band centre, ratio 1.0: T = 1.0000
E = 0.5 eV: T = 0.7714
E = 1.0 eV: T = 0.7470
E = 1.5 eV: T = 0.6923
E = 2.0 eV: T = 0.5586
E = 2.4 eV: T = 0.2161
packet E = -0.000 eV: passed 0.77853, formula 0.77855
packet E = -1.351 eV: passed 0.71338, formula 0.71341
strong bond t' = 2.0833 eV: bound at +/-2.8333 eV
conductance quantum 2e2/h = 77.481 uS
two-terminal conductance = 60.323 uS
boundary resistance = 3671.2 ohm
specific boundary resistance = 2.294e-12 ohm cm2
added resistivity = 0.765 uohm cm
rough room-temperature bulk resistivity = 6.0 uohm cm
added / bulk resistivity = 12.7 %
pair test at E = -1.4251 eV: single T = 0.7036
pair test: phase-averaged T = 0.5427
coherent pair, 120 spacings: T = 0.4063
coherent pair, 121 spacings: T = 1.0000
rough mean free path = 10 nm
round-trip amplitude survival = 0.050
temperature = 400 K; kT = 34.47 meV
thermal T = 0.778439; relative change = -1.39e-04
site shift 0.30 eV on both sites: T = 0.7474
side-level coupling = 0.80 eV
majority side level -2.0 eV: T = 0.7757
minority side level -0.5 eV: T = 0.7218
5x5 cross-section: total T = 11.6278
simple cubic: open-channel fraction = 0.630
simple cubic: T per open channel = 0.682
simple cubic: specific resistance = 5.96e-12 ohm cm2
simple cubic: added resistivity = 1.99 uohm cm
current density = 1.0e+06 A/cm2
voltage per boundary = 2.29 uV
thermal voltage = 34.47 mV
verified
```
